**Johnson–Bovey two-loop ring-current shielding at a benzene proton, against the point dipole and the on-axis field**

In Hartree units, \(n=6\) freely circulating electrons carry the current \(I=-nB_0/4\pi\), split between loops of radius \(a\) at \(z=\pm p\), and the isotropic shielding \(\sigma=-B_z^{\rm ind}/3B_0\) equals \(\frac{n\alpha^2}{12\pi}\sum_{s=z\mp p}Q^{-1}\left[K+\frac{a^2-\rho^2-s^2}{(a-\rho)^2+s^2}E\right]\) with \(Q^2=(a+\rho)^2+s^2\) and elliptic parameter \(m=4a\rho/Q^2\). The carbon radius \(a\), the proton radius \(R\) and the rms height \(p\) of the π density come from RHF/STO-3G benzene. The program asserts the current against diagonalization of a discretized ring, the elliptic, on-axis and Legendre-series formulas against vector Biot–Savart sums (with an explicit orientation average for the elliptic one), and the dipole formula against a shrinking loop of equal moment. It also asserts \(K\) and \(E\) against quadrature, the identity that reduces the \(\Delta^{-3}\) integral, the harmonicity of \(B_z\), the \(R^{-2}\) and \(R^{-4}\) coefficients from a 40-digit far-field evaluation, the monotonic rise of \(\sigma\) with \(p\) on a grid from 0 to \(a\), and a recomputation in SI units. The output gives \(\sigma=-1.384\) ppm at the proton, against \(-1.799\) ppm for the point dipole, \(-2.747\) ppm for a single loop and \(+2.996\) ppm on the axis at the same distance. The \(R^{-2}\) correction nearly cancels because \(p\approx a/2\), and the 23% deficit relative to the dipole comes from the \(j=4\) and \(j=6\) terms of the series.

## Program and output

```python
# Johnson-Bovey two-loop ring-current shielding; Hartree units, mu0/(4 pi) = alpha^2.
# n electrons circulate freely at radius a; total current I = -n B0/(4 pi), half in each
# loop at z = +p and -p.  Isotropic shielding sigma = -(1/3) B_ind,z / B0 (>0: shielded).
# Under test:
#  sigma_JB = n alpha^2/(12 pi) sum_{s=z-p,z+p} [K + (a^2-rho^2-s^2)/((a-rho)^2+s^2) E]/Q,
#     Q^2 = (a+rho)^2+s^2, m = 4 a rho/Q^2 (parameter of K and E)
#  point dipole: n alpha^2 a^2 (3cos^2 th - 1)/(12 r^3)
#  axis: n alpha^2 a^2/12 sum_s (a^2+s^2)^(-3/2)
#  in plane: JB/dipole = 1 + (9/8)(a^2-4p^2)/R^2 + (75/64)(a^4-12a^2p^2+8p^4)/R^4 + ...
# a = carbon radius, R = proton radius, p = rms height of pi density (benzene RHF/STO-3G).
import numpy as np, sympy as sp, mpmath as mp
from scipy import constants as sc
from scipy.special import ellipk, ellipe, eval_legendre
from scipy.integrate import quad
from scipy.optimize import brentq
from numpy.polynomial.legendre import Legendre, leggauss
from pyscf import gto, scf
scf.hf.MUTE_CHKFILE = True

al2, n, ppm = sc.alpha**2, 6, 1e6
bohr = sc.physical_constants['Bohr radius'][0]
def show(label, val, unit, fmt='.4f'):
    print(f"{label} = {val:{fmt}} {unit}")
def close(x, y, tol):
    assert abs(x - y) <= tol*abs(y), (x, y)

# ---- benzene geometry and pi height
def rhf(cc, ch, dm0=None):
    ang = np.arange(6)*np.pi/3
    atoms = [('C', (cc*np.cos(t), cc*np.sin(t), 0.0)) for t in ang]
    atoms += [('H', ((cc+ch)*np.cos(t), (cc+ch)*np.sin(t), 0.0)) for t in ang]
    mf = scf.RHF(gto.M(atom=atoms, basis='sto-3g', unit='Bohr', verbose=0))
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf
cc0, ch0, h = 2.62, 2.05, 0.01
start = rhf(cc0, ch0); dm = start.make_rdm1(); e00 = start.e_tot
en = {k: rhf(cc0+k[0]*h, ch0+k[1]*h, dm).e_tot
      for k in [(1, 0), (-1, 0), (0, 1), (0, -1), (1, 1)]}
grad = np.array([en[1, 0]-en[-1, 0], en[0, 1]-en[0, -1]])/(2*h)
cross = en[1, 1]-en[1, 0]-en[0, 1]+e00
hess = np.array([[en[1, 0]+en[-1, 0]-2*e00, cross],
                 [cross, en[0, 1]+en[0, -1]-2*e00]])/h**2
step = -np.linalg.solve(hess, grad)
assert np.linalg.eigvalsh(hess).min() > 0 and abs(step).max() < 3*h
mf = rhf(cc0+step[0], ch0+step[1], dm)
assert abs(mf.e_tot-(e00+0.5*grad@step)) < 5e-6      # cubic terms of the surface
assert mf.e_tot < min(min(en.values()), e00+1e-7)
pz = mf.mol.search_ao_label('2pz'); blk = np.ix_(pz, pz)
dpi = mf.make_rdm1()[blk]
npi = np.sum(dpi*mf.mol.intor('int1e_ovlp')[blk])
close(npi, n, 1e-6)
z2 = np.sum(dpi*mf.mol.intor('int1e_rr')[8][blk])/npi
a, R, p = round(cc0+step[0], 3), round(cc0+ch0+step.sum(), 3), round(np.sqrt(z2), 3)
c = np.hypot(a, p)

# ---- formulas
def bracket(rho, s):
    Q2 = (a+rho)**2+s*s; m = 4*a*rho/Q2
    return (ellipk(m)+(a*a-rho*rho-s*s)/((a-rho)**2+s*s)*ellipe(m))/np.sqrt(Q2)
def jb(rho, z, hp):
    return n*al2/(12*np.pi)*(bracket(rho, z-hp)+bracket(rho, z+hp))
def dipole(r, ct):
    return n*al2*a*a*(3*ct*ct-1)/(12*r**3)
def axis(z, hp):
    return n*al2*a*a/12*((a*a+(z-hp)**2)**-1.5+(a*a+(z+hp)**2)**-1.5)
def term(j, r, ct, hp):
    cc = np.hypot(a, hp)
    return (n*al2*a*a/6*Legendre.basis(j+1).deriv()(hp/cc)*cc**j
            * eval_legendre(j+2, ct)/r**(j+3))

# ---- definition: vector Biot-Savart sum
def biot(point, rad, z0, cur, pref, N=2000):
    t = 2*np.pi*np.arange(N)/N
    wire = np.c_[rad*np.cos(t), rad*np.sin(t), np.full(N, z0)]
    dl = np.c_[-np.sin(t), np.cos(t), 0*t]*rad*2*np.pi/N
    d = np.asarray(point, float)-wire
    return pref*cur*np.sum(np.cross(dl, d)/np.linalg.norm(d, axis=1)[:, None]**3, axis=0)
cur_per_B = -n/(4*np.pi)
def pair(point, hp):
    return sum(biot(point, a, s, cur_per_B/2, al2) for s in (hp, -hp))

# current from diagonalizing electrons on a discretized ring in a field
def ring_energy(B, N=300):
    dphi = 2*np.pi/N; t = 1/(2*(a*dphi)**2)
    H = 2*t*np.eye(N, dtype=complex)
    i = np.arange(N); hop = -t*np.exp(1j*B*a*a/2*dphi)
    H[i, (i+1) % N] = hop; H[(i+1) % N, i] = np.conj(hop)
    return 2*np.sum(np.linalg.eigvalsh(H)[:n//2])
B, dB = 0.01, 0.002
ring_cur = -(ring_energy(B+dB)-ring_energy(B-dB))/(2*dB)/B/(np.pi*a*a)
close(ring_cur, cur_per_B, 5e-4)                      # grid error of order dphi^2

# elliptic formula and orientation average against Biot-Savart
x, w = leggauss(8); phis = 2*np.pi*np.arange(8)/8
for rho, z, hp in [(R, 0, p), (R, 0, 0), (3.5, 2.0, p), (1.0, 0.4, p), (6.0, -3.0, 0.5)]:
    vec = pair((rho, 0, z), hp)
    avg = sum(wi/16*(-xi)*(vec@[np.sqrt(1-xi*xi)*np.cos(f), np.sqrt(1-xi*xi)*np.sin(f), xi])
              for xi, wi in zip(x, w) for f in phis)
    close(jb(rho, z, hp), avg, 1e-9)
v = pair((3.5, 0, 2.0), p)
assert abs(v[0]) > 0.1*abs(v[2])                      # off-diagonal element really present

# K, E: definition, AGM, and the reduction identity
Q2 = (a+R)**2+p*p; m = 4*a*R/Q2
Kq = quad(lambda t: (1-m*np.sin(t)**2)**-0.5, 0, np.pi/2, epsabs=1e-13)[0]
Eq = quad(lambda t: (1-m*np.sin(t)**2)**0.5, 0, np.pi/2, epsabs=1e-13)[0]
am, gm, acc, means = 1.0, np.sqrt(1-m), m/2, []
for k in range(1, 7):
    ck = (am-gm)/2; am, gm = (am+gm)/2, np.sqrt(am*gm)
    acc += 2**(k-1)*ck*ck; means.append((am, gm))
K = np.pi/(2*am); E = K*(1-acc)
close(K, Kq, 1e-10); close(E, Eq, 1e-10); close(ellipk(m), Kq, 1e-10); close(ellipe(m), Eq, 1e-10)
close(quad(lambda t: (1-m*np.sin(t)**2)**-1.5, 0, np.pi/2, epsabs=1e-13)[0], E/(1-m), 1e-9)
ts, ms = sp.symbols('t m'); D = sp.sqrt(1-ms*sp.sin(ts)**2)
res = ms*sp.diff(sp.sin(ts)*sp.cos(ts)/D, ts)-(D-(1-ms)/D**3)
for tv, mv in [(0.3, 0.2), (1.1, 0.9), (1.5, 0.6)]:
    assert abs(res.subs({ts: tv, ms: mv}).evalf()) < 1e-12

# axis, dipole as a shrinking loop of equal moment, harmonicity, series
for z in (0.0, 1.0, R):
    close(axis(z, p), -pair((0, 0, z), p)[2]/3, 1e-10)
    close(axis(z, p), jb(1e-5, z, p), 1e-8)
for th in (0.0, 0.5, np.pi/2):
    pt = (R*np.sin(th), 0, R*np.cos(th)); eps = 1e-3*a
    close(dipole(R, np.cos(th)), -biot(pt, eps, 0, cur_per_B*(a/eps)**2, al2)[2]/3, 1e-5)
    ser = sum(term(j, R, np.cos(th), p) for j in range(0, 80, 2))
    close(ser, -pair(pt, p)[2]/3, 1e-8)
    close(term(0, R, np.cos(th), p), dipole(R, np.cos(th)), 1e-12)
s = 1e-3; f = lambda r_, z_: -pair((r_, 0, z_), p)[2]
frr = (f(R+s, .7)+f(R-s, .7)-2*f(R, .7))/s**2; fzz = (f(R, .7+s)+f(R, .7-s)-2*f(R, .7))/s**2
assert abs(frr+fzz+(f(R+s, .7)-f(R-s, .7))/(2*s*R)) < 1e-4*(abs(frr)+abs(fzz))
mp.mp.dps = 40
for q in (mp.mpf(0), mp.mpf(1)/2, mp.mpf('0.8')):     # a = 1, far field
    L = mp.mpf(1000); q2 = (1+L)**2+q*q; mm = 4*L/q2
    g = (mp.ellipk(mm)+(1-L*L-q*q)/((1-L)**2+q*q)*mp.ellipe(mm))/mp.sqrt(q2)
    ratio = g/(-mp.pi/(2*L**3))
    c2 = mp.mpf(9)/8*(1-4*q*q); c4 = mp.mpf(75)/64*(1-12*q*q+8*q**4)
    assert abs((ratio-1)*L**2-c2) < 1e-4 and abs((ratio-1-c2/L**2)*L**4-c4) < 1e-4

# causal claims and SI recomputation
sig, pop = jb(R, 0, p), dipole(R, 0.0)
assert np.all(np.diff([jb(R, 0, u) for u in np.linspace(0, a, 40)]) > 0)
assert jb(R, 0, 0) < pop < jb(R, 0, a/2) < 0 < axis(R, p)
p_match = brentq(lambda u: jb(R, 0, u)-pop, 0, a)
assert p_match < a/2
cur_si = -n*sc.e**2/(4*np.pi*sc.m_e)
b_si = sum(biot((R*bohr, 0, 0), a*bohr, u*bohr, cur_si/2, sc.mu_0/(4*np.pi))[2] for u in (p, -p))
close(-b_si/3, sig, 1e-7)
th0 = brentq(lambda t: jb(R*np.sin(t), R*np.cos(t), p), 0.1, np.pi/2)
sref = 30e-6; delta = (sref-(sref+sig))/(1-sref)

A = bohr*1e10
show("RHF/STO-3G energy", mf.e_tot, "hartree", '.5f')
show("pi electrons", npi, "")
show("pi <z^2>", z2, "bohr^2")
for lab, val in (("a", a), ("R", R), ("p", p)):
    print(f"{lab} = {val:.3f} bohr = {val*A:.3f} angstrom")
show("c = sqrt(a^2+p^2)", c, "bohr")
print(f"a/R = {a/R:.4f}, p/a = {p/a:.4f}, (c/R)^2 = {(c/R)**2:.4f}")
show("alpha^2", al2, "", '.6e')
show("I/B0 formula", cur_per_B, "a.u.", '.5f')
show("I/B0 ring diagonalization", ring_cur, "a.u.", '.5f')
show("I/B0", cur_si*1e9, "nA/T", '.3f')
show("moment/B0", cur_per_B*np.pi*a*a, "a.u.")
show("Q^2", Q2, "bohr^2"); show("Q", np.sqrt(Q2), "bohr", '.5f')
show("m", m, "", '.6f')
for k in range(3):
    print(f"AGM step {k+1}: mean = {means[k][0]:.7f}, geometric = {means[k][1]:.7f}")
show("K", K, "", '.6f'); show("E", E, "", '.6f')
num, den = a*a-R*R-p*p, (a-R)**2+p*p
show("a^2-R^2-p^2", num, "bohr^2"); show("(a-R)^2+p^2", den, "bohr^2")
show("their ratio", num/den, "", '.6f')
show("K + ratio*E", K+num/den*E, "", '.6f')
show("bracket/Q", bracket(R, p), "1/bohr", '.6f')
show("n alpha^2/(6 pi)", n*al2/(6*np.pi)*ppm, "ppm bohr")
show("sigma_zz JB at proton", 3*sig*ppm, "ppm")
show("sigma JB at proton", sig*ppm, "ppm")
show("sigma Biot-Savart sum", -pair((R, 0, 0), p)[2]/3*ppm, "ppm")
show("shift change -sigma", -sig*ppm, "ppm", '.5f')
print(f"shift change with sigma_ref {sref*ppm:.0f} ppm = {delta*ppm:.5f} ppm")
show("sigma point dipole at proton", pop*ppm, "ppm")
show("JB/dipole", sig/pop, "")
show("sigma single loop p=0", jb(R, 0, 0)*ppm, "ppm")
show("single loop/dipole", jb(R, 0, 0)/pop, "")
show("sigma at p=a/2", jb(R, 0, a/2)*ppm, "ppm")
print(f"p where JB = dipole: {p_match:.4f} bohr, p/a = {p_match/a:.4f}")
show("d sigma/dp", (jb(R, 0, p+1e-4)-jb(R, 0, p-1e-4))/2e-4*ppm, "ppm/bohr")
print(f"R^-2 term: radius part {9/8*a*a/R**2:.4f}, height part {-4.5*p*p/R**2:.4f}")
tot = 0.0
for j in range(0, 12, 2):
    tj = term(j, R, 0.0, p); tot += tj
    print(f"series j={j}: term/dipole = {tj/pop:+.4f}, partial sum = {tot*ppm:.4f} ppm")
show("axis z=R two loops", axis(R, p)*ppm, "ppm")
show("axis z=R single loop", axis(R, 0)*ppm, "ppm")
show("axis z=R dipole", dipole(R, 1.0)*ppm, "ppm")
print(f"axis/plane at R: JB {axis(R, p)/sig:.4f}, single {axis(R, 0)/jb(R, 0, 0):.4f}, "
      f"dipole {dipole(R, 1.0)/pop:.4f}")
show("centre two loops", axis(0, p)*ppm, "ppm")
show("centre single loop", axis(0, 0)*ppm, "ppm")
show("zero-shielding angle at r=R, JB", np.degrees(th0), "deg", '.2f')
show("zero-shielding angle, dipole", np.degrees(brentq(lambda t: dipole(R, np.cos(t)), 0.1, 1.5)), "deg", '.2f')
print("no test failed")
```

Running it gives:

```
RHF/STO-3G energy = -227.89136 hartree
pi electrons = 6.0000 
pi <z^2> = 1.6405 bohr^2
a = 2.621 bohr = 1.387 angstrom
R = 4.667 bohr = 2.470 angstrom
p = 1.281 bohr = 0.678 angstrom
c = sqrt(a^2+p^2) = 2.9173 bohr
a/R = 0.5616, p/a = 0.4887, (c/R)^2 = 0.3907
alpha^2 = 5.325135e-05 
I/B0 formula = -0.47746 a.u.
I/B0 ring diagonalization = -0.47739 a.u.
I/B0 = -13.455 nA/T
moment/B0 = -10.3045 a.u.
Q^2 = 54.7559 bohr^2
Q = 7.39972 bohr
m = 0.893581 
AGM step 1: mean = 0.6631097, geometric = 0.5711563
AGM step 2: mean = 0.6171330, geometric = 0.6154180
AGM step 3: mean = 0.6162755, geometric = 0.6162749
K = 2.548855 
E = 1.109985 
a^2-R^2-p^2 = -16.5522 bohr^2
(a-R)^2+p^2 = 5.8271 bohr^2
their ratio = -2.840568 
K + ratio*E = -0.604134 
bracket/Q = -0.081643 1/bohr
n alpha^2/(6 pi) = 16.9504 ppm bohr
sigma_zz JB at proton = -4.1516 ppm
sigma JB at proton = -1.3839 ppm
sigma Biot-Savart sum = -1.3839 ppm
shift change -sigma = 1.38388 ppm
shift change with sigma_ref 30 ppm = 1.38392 ppm
sigma point dipole at proton = -1.7994 ppm
JB/dipole = 0.7691 
sigma single loop p=0 = -2.7467 ppm
single loop/dipole = 1.5265 
sigma at p=a/2 = -1.3413 ppm
p where JB = dipole: 0.9999 bohr, p/a = 0.3815
d sigma/dp = 1.4486 ppm/bohr
R^-2 term: radius part 0.3548, height part -0.3390
series j=0: term/dipole = +1.0000, partial sum = -1.7994 ppm
series j=2: term/dipole = +0.0158, partial sum = -1.8278 ppm
series j=4: term/dipole = -0.1644, partial sum = -1.5320 ppm
series j=6: term/dipole = -0.0814, partial sum = -1.3856 ppm
series j=8: term/dipole = -0.0133, partial sum = -1.3616 ppm
series j=10: term/dipole = +0.0063, partial sum = -1.3729 ppm
axis z=R two loops = 2.9959 ppm
axis z=R single loop = 2.3854 ppm
axis z=R dipole = 3.5987 ppm
axis/plane at R: JB -2.1649, single -0.8685, dipole -2.0000
centre two loops = 14.7341 ppm
centre single loop = 20.3172 ppm
zero-shielding angle at r=R, JB = 54.29 deg
zero-shielding angle, dipole = 54.74 deg
no test failed
```
